# Switched polarization from a triangular current peak on a capacitive baseline: a numerical check

```python
# Result under test: a triangular switching peak on a constant capacitive
# baseline gives the switched polarization
#     delta_P = (I_peak - I_base) * T / (2 * A)
# I_peak: total peak height from zero current; I_base: capacitive baseline;
# T: duration between the feet of the peak; A: electrode area.
# Working units: V, us, uA, pC (= uA*us), pF, cm^2, uC/cm^2, Mohm (= V/uA).
import numpy as np
from scipy.constants import epsilon_0
from scipy.integrate import quad, solve_ivp, trapezoid

PC_TO_UC = 1e-6


def polarization_from_triangle(i_peak, i_base, duration, area):
    return 0.5 * (i_peak - i_base) * duration / area * PC_TO_UC


# Example inputs
side_um = 100.0
thickness_nm = 10.0
amplitude = 3.0           # V
frequency_khz = 1.0
i_peak = 83.2             # uA
i_base = 3.2              # uA
duration = 100.0          # us

area = (side_um * 1e-4) ** 2                       # cm^2
ramp = 4 * amplitude * frequency_khz * 1e-3        # V/us
quarter_period = amplitude / ramp                  # us
capacitance = i_base / ramp                        # pF
eps_r = (capacitance * 1e-12 * thickness_nm * 1e-9
         / (epsilon_0 * area * 1e-4))
charge = 0.5 * (i_peak - i_base) * duration        # pC
delta_p = polarization_from_triangle(i_peak, i_base, duration, area)
voltage_span = ramp * duration                     # V
peak_field = amplitude / (thickness_nm * 1e-7) * 1e-6   # MV/cm
assert duration < quarter_period

# Forward model: prescribed polarization-voltage curve made of two parabolas
v_foot = 0.6              # V, start of switching in the test film


def switched_fraction(v, apex):
    x = np.clip((v - v_foot) / voltage_span, 0.0, 1.0)
    return np.where(x < apex, x**2 / apex, 1 - (1 - x)**2 / (1 - apex))


def simulated_trace(p_jump, apex):
    t = np.linspace(0.0, quarter_period, 20001)
    v = ramp * t
    q = capacitance * v + area * p_jump / PC_TO_UC * switched_fraction(v, apex)
    return t, np.gradient(q, t)


# Read the trace as an experimenter would and recover the known polarization
worst_error = 0.0
for p_true in (12.0, 35.0):
    for apex in (0.15, 0.5, 0.8):
        t, current = simulated_trace(p_true, apex)
        base = np.median(current[:1000])
        top = current.max()
        inside = np.where(current > base + 1e-4 * (top - base))[0]
        first, last = inside[0], inside[-1]
        width = t[last] - t[first]
        p_read = polarization_from_triangle(top, base, width, area)
        worst_error = max(worst_error, abs(p_read / p_true - 1))
        total = trapezoid(current[first:last + 1], t[first:last + 1])
        p_integral = (total - base * width) / area * PC_TO_UC
        assert abs(p_integral / p_true - 1) < 1e-3
# reading the feet and apex on a finite grid limits the agreement
assert worst_error < 2e-3

# The example's answer, put in the forward model, must return its peak height
t, current = simulated_trace(delta_p, 0.5)
height_back = current.max()
assert abs(height_back / i_peak - 1) < 1e-3

# Mistaken treatments of the baseline; the first uses the simulated trace
window = (t >= v_foot / ramp) & (t <= v_foot / ramp + duration)
p_whole_trace = trapezoid(current[window], t[window]) / area * PC_TO_UC
p_no_subtraction = 0.5 * i_peak * duration / area * PC_TO_UC
p_double_removed = p_no_subtraction - i_base * duration / area * PC_TO_UC
assert p_double_removed < delta_p < p_no_subtraction < p_whole_trace

# Series resistor: solve the circuit for the film voltage
resistance = 200e-6       # Mohm


def film_capacitance(v, apex=0.5):
    x = (v - v_foot) / voltage_span
    shape = 0.0
    if 0 < x < 1:
        shape = 2 * x / apex if x < apex else 2 * (1 - x) / (1 - apex)
    return capacitance + area * delta_p / PC_TO_UC * shape / voltage_span


def film_voltage_rate(time, v):
    return [(ramp * time - v[0]) / (resistance * film_capacitance(v[0]))]


solution = solve_ivp(film_voltage_rate, (0.0, quarter_period),
                     [-resistance * i_base], method="Radau",
                     max_step=0.25, rtol=1e-8, atol=1e-11)
assert solution.success
i_resistor = (ramp * solution.t - solution.y[0]) / resistance
p_resistor = trapezoid(i_resistor - i_base, solution.t) / area * PC_TO_UC
height_resistor = i_resistor.max()
p_triangle_resistor = polarization_from_triangle(
    height_resistor, i_base, duration, area)
# charge is conserved although the peak is distorted
assert abs(p_resistor / delta_p - 1) < 2e-3
assert height_resistor - i_base < 0.995 * (i_peak - i_base)

# Rounded peaks with the triangle's height and full width at half height
half_width = duration / 2
sigma = half_width / (2 * np.sqrt(2 * np.log(2)))
w_sech = half_width / (2 * np.arccosh(np.sqrt(2)))
area_gauss = quad(lambda u: np.exp(-u**2 / (2 * sigma**2)), -400, 400,
                  points=[0])[0]
area_sech = quad(lambda u: 1 / np.cosh(u / w_sech)**2, -400, 400,
                 points=[0])[0]
scale = (i_peak - i_base) / area * PC_TO_UC
p_gauss = scale * area_gauss
p_sech = scale * area_sech

# Other neglected effects
p_larger_side = delta_p * (side_um / (side_um + 1.0))**2
p_longer = polarization_from_triangle(i_peak, i_base, duration + 2, area)
p_baseline_bound = 0.2 * i_base * duration / area * PC_TO_UC
leak_density = 1e-4       # A/cm^2, rough assumed value
p_leak = leak_density * duration   # A/cm^2 * us = uC/cm^2

print(f"electrode side                   {side_um:.0f} um")
print(f"electrode area                   {area:.2e} cm2")
print(f"film thickness                   {thickness_nm:.0f} nm")
print(f"voltage amplitude                {amplitude:.1f} V")
print(f"drive frequency                  {frequency_khz:.0f} kHz")
print(f"ramp rate                        {ramp*1e3:.1f} V/ms")
print(f"ramp time from 0 V to amplitude  {quarter_period:.0f} us")
print(f"total peak height                {i_peak:.1f} uA")
print(f"capacitive baseline              {i_base:.1f} uA")
print(f"height above baseline            {i_peak-i_base:.1f} uA")
print(f"duration between feet            {duration:.0f} us")
print(f"voltage swept during peak        {voltage_span:.2f} V")
print(f"switched charge                  {charge*1e-3:.3f} nC")
print(f"switched polarization            {delta_p:.2f} uC/cm2")
print(f"switched polarization, SI        {delta_p*0.01:.3f} C/m2")
print(f"remanent polarization (half)     {delta_p/2:.2f} uC/cm2")
print(f"capacitance from baseline        {capacitance:.1f} pF")
print(f"implied relative permittivity    {eps_r:.1f}")
print(f"peak field                       {peak_field:.1f} MV/cm")
print(f"peak height from forward model   {height_back:.2f} uA")
print(f"worst relative error, test films {worst_error:.1e}")
print("Mistaken baseline treatments:")
print(f"  baseline left in height        {p_no_subtraction:.2f} uC/cm2")
print(f"  integrated from foot to foot   {p_whole_trace:.2f} uC/cm2")
print(f"  full strip off full triangle   {p_double_removed:.2f} uC/cm2")
print("Neglected effects:")
print(f"  Gaussian peak, same half width {p_gauss:.2f} uC/cm2")
print(f"  sech^2 peak, same half width   {p_sech:.2f} uC/cm2")
print(f"  electrode side 1 um longer     {p_larger_side:.2f} uC/cm2")
print(f"  duration read 2 us longer      {p_longer:.2f} uC/cm2")
print(f"  20 % of baseline over duration {p_baseline_bound:.2f} uC/cm2")
print(f"  assumed leakage density        {leak_density:.0e} A/cm2")
print(f"  leakage contribution           {p_leak:.3f} uC/cm2")
print(f"  series resistance              {resistance*1e6:.0f} ohm")
print(f"  total height with resistor     {height_resistor:.2f} uA")
print(f"  integrated, with resistor      {p_resistor:.2f} uC/cm2")
print(f"  triangle rule, with resistor   {p_triangle_resistor:.2f} uC/cm2")
print("verified")
```

It prints:

```
electrode side                   100 um
electrode area                   1.00e-04 cm2
film thickness                   10 nm
voltage amplitude                3.0 V
drive frequency                  1 kHz
ramp rate                        12.0 V/ms
ramp time from 0 V to amplitude  250 us
total peak height                83.2 uA
capacitive baseline              3.2 uA
height above baseline            80.0 uA
duration between feet            100 us
voltage swept during peak        1.20 V
switched charge                  4.000 nC
switched polarization            40.00 uC/cm2
switched polarization, SI        0.400 C/m2
remanent polarization (half)     20.00 uC/cm2
capacitance from baseline        266.7 pF
implied relative permittivity    30.1
peak field                       3.0 MV/cm
peak height from forward model   83.19 uA
worst relative error, test films 3.7e-04
Mistaken baseline treatments:
  baseline left in height        41.60 uC/cm2
  integrated from foot to foot   43.20 uC/cm2
  full strip off full triangle   38.40 uC/cm2
Neglected effects:
  Gaussian peak, same half width 42.58 uC/cm2
  sech^2 peak, same half width   45.38 uC/cm2
  electrode side 1 um longer     39.21 uC/cm2
  duration read 2 us longer      40.80 uC/cm2
  20 % of baseline over duration 0.64 uC/cm2
  assumed leakage density        1e-04 A/cm2
  leakage contribution           0.010 uC/cm2
  series resistance              200 ohm
  total height with resistor     81.72 uA
  integrated, with resistor      40.00 uC/cm2
  triangle rule, with resistor   39.26 uC/cm2
verified
```
